# Quadratic free-energy error and the variational minimum in smearing schemes for metals: verification in Python

```python
# Generalized smearing. x=(mu-eps)/sigma, broadening d(x), M_k=int t^k d dt, M0=1, M1=0,
# occupation f=int_-inf^x d, entropy s=-int_-inf^x t d, F=sum eps f - sigma sum s at fixed N.
# Under test: d>=0 => M2>0 (M2>=1/(12 h^2) if d<=h), F<=E0, and for a metal with DOS g
#   F-E0=-sig^2 M2 g/2+sig^3 M3 g'/6+sig^4(-M4 g''/24+M2^2 g'^2/(8g))+...
# M2=0 => s(f) multivalued, branch gap = int (f-y) dt; F is stationary, and the number of
# descending directions at fixed N is n_neg-[sum d<0]. Energies in eV.
# FD Fermi-Dirac, GA Gaussian, MP first-order Methfessel-Paxton, MV cold smearing.
import numpy as np, sympy as sp
from scipy.special import erfc, expit
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from scipy.linalg import expm
from scipy.constants import k as kB, e as qe, N_A

rp, r2 = np.sqrt(np.pi), np.sqrt(2.0)
G = lambda x: np.exp(-x*x)/rp
fd_s = lambda x: np.log1p(np.exp(-np.abs(x))) + np.abs(x)*expit(-np.abs(x))
SCH = {  # (d, f, s)
 'FD': (lambda x: expit(x)*expit(-x), expit, fd_s),
 'GA': (G, lambda x: erfc(-x)/2, lambda x: G(x)/2),
 'MP': (lambda x: (1.5-x*x)*G(x), lambda x: erfc(-x)/2+x*G(x)/2, lambda x: (1-2*x*x)*G(x)/4),
 'MV': (lambda x: (2-r2*x)*G(x-1/r2), lambda x: erfc(1/r2-x)/2+G(x-1/r2)/r2,
        lambda x: -(x-1/r2)*G(x-1/r2)/r2)}
MOM = {'FD': (1, 0, np.pi**2/3, 0, 7*np.pi**4/15), 'GA': (1, 0, .5, 0, .75),
       'MP': (1, 0, 0, 0, -.75), 'MV': (1, 0, 0, -1/r2, -1.5)}

def integ(fun, a, b, extra=()):
    p = sorted({a, b} | {q for q in (-30, -15, -8, -4, -2, 0, 2, 4, 8, 15, 30, *extra) if a < q < b})
    return sum(quad(fun, u, v, epsabs=1e-12, epsrel=1e-11, limit=200)[0] for u, v in zip(p, p[1:]))

def solve(eps, w, N, sig, n, lo, hi):
    d, f, s = SCH[n]
    mu = brentq(lambda m: w*np.sum(f((m-eps)/sig))-N, lo, hi, xtol=1e-14)
    x = (mu-eps)/sig
    E, S = w*np.sum(eps*f(x)), w*np.sum(s(x))
    return dict(mu=mu, E=E, S=S, F=E-sig*S-mu*(w*np.sum(f(x))-N), x=x)

# closed forms against definitions, moments, sign of entropy, height bound
xg = np.linspace(-8, 8, 16001)
for n, (d, f, s) in SCH.items():
    for x in (-2.3, -0.4, 0.7, 1.9):
        assert abs(integ(d, -60, x)-f(x)) < 1e-10
        assert abs(-integ(lambda t: t*d(t), -60, x)-s(x)) < 1e-10
        assert abs((s(x+1e-4)-s(x-1e-4))/(f(x+1e-4)-f(x-1e-4))+x) < 1e-6
    M = [integ(lambda t: t**k*d(t), -60, 60) for k in range(5)]
    assert np.allclose(M, MOM[n], atol=1e-9, rtol=0)
    assert abs(integ(s, -60, 60)-M[2]) < 1e-9
    h = d(xg).max(); nonneg = d(xg).min() >= 0
    assert nonneg == (M[2] >= 1/(12*h*h)) == (s(xg).min() >= 0) == (n in ('FD', 'GA'))
    r = [round(m, 5)+0.0 for m in M]
    print(f"{n}: M2={r[2]:.5f} M3={r[3]:.5f} M4={r[4]:.5f} h={h:.5f} 1/(12h^2)={1/(12*h*h):.5f} "
          f"min d={round(d(xg).min(),5)+0.0:.5f} min s={round(s(xg).min(),5)+0.0:.5f}")

# linear program over all piecewise constant broadenings on [-3,3]
dt, hh = 0.01, 0.5
tc = np.arange(-3+dt/2, 3, dt); c2 = (tc**2+dt**2/12)*dt
A = np.array([np.full(tc.size, dt), tc*dt])
lp = linprog(c2, A_eq=A, b_eq=[1, 0], bounds=(0, hh))
assert lp.status == 0 and abs(lp.fun-1/(12*hh*hh)) < 1e-7
A3 = np.vstack([A, c2])
assert linprog(0*c2, A_eq=A3, b_eq=[1, 0, 0], bounds=(0, hh)).status == 2
assert linprog(0*c2, A_eq=A3, b_eq=[1, 0, 0], bounds=(-0.05, hh)).status == 0
print(f"LP min M2 for 0<=d<={hh}: {lp.fun:.6f}")

# tight-binding chain
t, N, Nk, sig0 = 1.0, 2/3, 6000, 0.1
kk = 2*np.pi*(np.arange(Nk)+0.5)/Nk; eps = -2*t*np.cos(kk); w = 2/Nk
kF = np.pi*N/2; eF = -2*t*np.cos(kF); E0 = -4*t*np.sin(kF)/np.pi
assert abs(quad(lambda k: -2*t*np.cos(k), -kF, kF)[0]/np.pi-E0) < 1e-12
e = sp.symbols('e'); N0 = 2*sp.acos(-e/(2*t))/sp.pi
g, g1, g2 = [float(sp.diff(N0, e, j).subs(e, eF)) for j in (1, 2, 3)]
print(f"chain: t={t} eV N={N:.5f}/site Nk={Nk} sigma={sig0} eV (sigma/kB={sig0*qe/kB:.0f} K)")
print(f"eF={eF:.5f} eV E0={E0:.6f} eV g={g:.5f}/eV g'={g1:.5f}/eV^2 g''={g2:.5f}/eV^3")
def Om0(m):
    q = np.arccos(np.clip(-m/(2*t), -1, 1))
    return -4*t*np.sin(q)/np.pi-2*m*q/np.pi
def coef(n):
    M = MOM[n]
    return -M[2]*g/2, M[3]*g1/6, -M[4]*g2/24+M[2]**2*g1**2/(8*g)
series = lambda n, z: sum(a*z**p for a, p in zip(coef(n), (2, 3, 4)))
chain = lambda n, z, ee=eps: solve(ee, w, N, z, n, eF-0.6, eF+0.6)
for n, (d, f, s) in SCH.items():
    R = {z: chain(n, z) for z in (0.02, 0.04, 0.08, sig0)}
    b = {z: R[z]['F']-E0 for z in R}
    r = R[sig0]; m = r['mu']
    conv = integ(lambda u: d(u)*Om0(m-sig0*u), -60, 60, ((m+2*t)/sig0, (m-2*t)/sig0))
    assert abs(conv-(r['F']-m*N)) < 1e-9
    # relative size of the first omitted term: sigma^4 for FD, GA and sigma^2 for MP, MV
    assert abs(b[0.02]/series(n, 0.02)-1) < (1e-4 if n in ('FD', 'GA') else 2e-3)
    assert np.log2(abs((b[0.08]-series(n, 0.08))/(b[0.04]-series(n, 0.04)))) > 4.5
    p = np.log2(b[0.04]/b[0.02])
    assert abs(p-{'FD': 2, 'GA': 2, 'MP': 4, 'MV': 3}[n]) < 0.1
    a2, a3, a4 = [a+0.0 for a in coef(n)]
    print(f"{n}: a2={a2:.5f}/eV a3={a3:.5f}/eV^2 a4={a4:.5f}/eV^3 exponent={p:.3f}")
    print(f"{n}: mu={m:.6f} eV F-E0={1e3*b[sig0]:.6f} meV series={1e3*series(n, sig0):.6f} meV")
    print(f"{n}: E-E0={1e3*(r['E']-E0):.6f} meV S={r['S']:.4e} F-E0={b[sig0]*qe*N_A:.4f} J/mol")
    if n in ('FD', 'GA'):
        assert abs((R[0.02]['E']-E0)/(-a2*0.02**2)-1) < 2e-3
        assert abs(((R[0.02]['E']+R[0.02]['F'])/2-E0)/(-a4*0.02**4)-1) < 2e-2
        print(f"{n}: (E+F)/2-E0={1e3*((r['E']+r['F'])/2-E0):.6f} meV")
    else:
        assert b[sig0] > 0
    # stationarity: Hellmann-Feynman for eps+lam*cos2k, and S=-dF/dsigma
    z, hs, V = 0.3, 1e-4, np.cos(2*kk)
    c0, up, dn = chain(n, z), chain(n, z, eps+hs*V), chain(n, z, eps-hs*V)
    hf = w*np.sum(f(c0['x'])*V)
    assert abs((up['F']-dn['F'])/(2*hs)-hf) < 1e-7
    assert abs((chain(n, z+hs)['F']-chain(n, z-hs)['F'])/(2*hs)+c0['S']) < 1e-7
    if n in ('MP', 'MV'):
        assert abs((up['E']-dn['E'])/(2*hs)-hf) > 1e-5
        print(f"{n} sigma={z} eV: dF/dlam={(up['F']-dn['F'])/(2*hs):.6f} HF={hf:.6f} "
              f"dE/dlam={(up['E']-dn['E'])/(2*hs):.6f}")

# F<=E0 on random discrete spectra; with a gap F<=E0 still holds, but the FD error is not of order sigma^2
rng = np.random.default_rng(1)
for n in ('FD', 'GA'):
    for _ in range(100):
        lv = np.sort(rng.uniform(-1, 1, 6)); fr = rng.choice([0.0, 0.5])
        r = solve(lv, 1, 3+fr, rng.uniform(0.05, 0.5), n, -30, 30)
        assert r['F'] <= lv[:3].sum()+fr*lv[3]+1e-12
lv = np.array([-0.5, 0.5]); gb = []
for z in (0.1, 0.05):
    F = solve(lv, 1, 1, z, 'FD', -1, 1.1)['F']
    assert abs(F+z*np.log(sum(np.exp(-q/z) for q in (0, lv[0], lv[1], lv.sum())))) < 1e-12
    gb.append(F-lv[0])
assert gb[0]/gb[1] > 100
print(f"gap 1 eV, FD: F-E0={1e3*gb[0]:.5f} meV (0.1 eV), {1e3*gb[1]:.5f} meV (0.05 eV), ratio={gb[0]/gb[1]:.1f}")

# two branches of s(f)
XS = {}
for n in ('MP', 'MV'):
    d, f, s = SCH[n]
    xs = XS[n] = brentq(d, 0.5, 2, xtol=1e-14)
    assert abs(xs**2-{'MP': 1.5, 'MV': 2}[n]) < 1e-12
    c = -(d(xs+1e-5)-d(xs-1e-5))/2e-5
    br = lambda y: (brentq(lambda x: f(x)-y, 0, xs, xtol=1e-14), brentq(lambda x: f(x)-y, xs, 6, xtol=1e-14))
    y = 1.02; x1, x2 = br(y); area = quad(lambda u: f(u)-y, x1, x2)[0]
    assert abs(s(x2)-s(x1)-area) < 1e-11 and area > 1e-3
    D = 1e-5; u1, u2 = br(f(xs)-D); cusp = (s(u2)-s(u1))/(4/3*D*np.sqrt(2*D/c))
    assert abs(cusp-1) < 1e-3
    xc = chain(n, sig0)['x']; share = np.mean(np.abs(xc) > xs if n == 'MP' else xc > xs)
    print(f"{n}: x*={xs:.5f} f max={f(xs):.5f} c={c:.5f} cusp ratio={cusp:.5f} share d<0 in chain={share:.4f}")
    print(f"{n}: f={y} x1={x1:.5f} x2={x2:.5f} s1={s(x1):.5f} s2={s(x2):.5f} area={area:.5f}")

# one-level landscape a(y)=-x f(y)-s(y), in units of sigma
for n, (d, f, s) in SCH.items():
    low = min(np.min(-x*f(xg)-s(xg))-(-x*f(x)-s(x)) for x in (-1.7, 0.3, 1.7))
    assert (low > -1e-13) == (n in ('FD', 'GA'))
d, f, s = SCH['MP']; yy = np.linspace(0, 1.5, 3001)
assert abs(yy[np.argmin(-1.5*f(yy)-s(yy))]-XS['MP']) < 1e-3

# fixed-N Hessian by finite differences, one level eliminated through the constraint (sigma=1)
def descending(x0, n, mu=0.3, h=1e-4):
    d, f, s = SCH[n]; lv = mu-x0; Nn = f(x0).sum(); dl = d(x0)
    p = np.argmax(np.abs(dl)); fr = [i for i in range(len(x0)) if i != p]
    def Fc(dx):
        x = x0.copy(); x[fr] += dx
        for _ in range(6):
            x[p] -= (f(x).sum()-Nn)/d(x[p])
        return np.sum(lv*f(x)-s(x))
    I = h*np.eye(len(fr))
    assert max(abs(Fc(a)-Fc(-a))/(2*h) for a in I) < 1e-6
    H = np.array([[(Fc(a+b)-Fc(a-b)-Fc(b-a)+Fc(-a-b))/(4*h*h) for b in I] for a in I])
    assert np.allclose(H, np.diag(dl[fr])+np.outer(dl[fr], dl[fr])/dl[p], atol=1e-4, rtol=0)
    k = int(np.sum(np.linalg.eigvalsh((H+H.T)/2) < 0))
    assert k == np.sum(dl < 0)-(dl.sum() < 0)
    return k
for n in SCH:
    ks = []
    while len(ks) < 60:
        x0 = rng.uniform(-2.2, 2.2, 4); dl = SCH[n][0](x0)
        if np.abs(dl).min() > 0.02 and abs(dl.sum()) > 0.02:
            ks.append(descending(x0, n))
    assert min(ks) == 0 and (max(ks) > 0) == (n in ('MP', 'MV'))
    print(f"{n}: minima among 60 random 4-level sets: {ks.count(0)}")
x0 = np.array([1.6, 1.15]); d, f, s = SCH['MP']
assert d(x0)[0] < 0 < d(x0)[1] and descending(x0, 'MP') == 0
print(f"MP exception x=1.6,1.15: d={d(x0)[0]:.5f},{d(x0)[1]:.5f} sum={d(x0).sum():.5f} (minimum)")

# MP pair of levels: charge transfer, kernel, orbital rotation (mu=0)
xp = np.array([1.8, 1.5]); ep = -sig0*xp; fp = f(xp); eta = 1e-3
print(f"MP pair: eps-mu={ep[0]:.2f},{ep[1]:.2f} eV f={fp[0]:.5f},{fp[1]:.5f} d={d(xp)[0]:.5f},{d(xp)[1]:.5f}")
def Fpair(q, wt, U):
    ff = fp+np.array([q, -q])
    x = np.array([brentq(lambda u: f(u)-v, XS['MP'], 6, xtol=1e-14) for v in ff])
    return wt*np.sum((ep-wt*U*fp)*ff-sig0*s(x))+0.5*wt*wt*U*np.sum(ff**2)
for wt, U, sg in ((1, 0, -1), (1, 5, 1), (0.1, 5, -1)):
    F0, Fa, Fb = Fpair(0, wt, U), Fpair(eta, wt, U), Fpair(-eta, wt, U)
    num = (Fa+Fb-2*F0)/eta**2; ana = wt*sig0*np.sum(1/d(xp))+2*wt*wt*U
    assert abs(num/ana-1) < 5e-3 and sg*(Fa-F0) > 0 and sg*(Fb-F0) > 0
    print(f"w={wt} U={U} eV: curvature={num:.4f} eV formula={ana:.4f} eV "
          f"dF(+-{eta})={1e6*(Fa-F0):.3f},{1e6*(Fb-F0):.3f} ueV")
th = 0.3; Rm = expm(th*np.array([[0., 1.], [-1., 0.]]))
dE = np.trace(Rm@np.diag(fp)@Rm.T@np.diag(ep))-fp@ep
assert abs(dE-(fp[0]-fp[1])*(ep[1]-ep[0])*np.sin(th)**2) < 1e-14 and dE < 0
print(f"rotation theta={th} rad: dF={1e6*dE:.3f} ueV")
print("PASS")
```

Running it gives:

```
FD: M2=3.28987 M3=0.00000 M4=45.45758 h=0.25000 1/(12h^2)=1.33333 min d=0.00034 min s=0.00302
GA: M2=0.50000 M3=0.00000 M4=0.75000 h=0.56419 1/(12h^2)=0.26180 min d=0.00000 min s=0.00000
MP: M2=0.00000 M3=0.00000 M4=-0.75000 h=0.84628 1/(12h^2)=0.11636 min d=-0.04631 min s=-0.06294
MV: M2=0.00000 M3=-0.70711 M4=-1.50000 h=0.75417 1/(12h^2)=0.14651 min d=-0.09418 min s=-0.17110
LP min M2 for 0<=d<=0.5: 0.333333
chain: t=1.0 eV N=0.66667/site Nk=6000 sigma=0.1 eV (sigma/kB=1160 K)
eF=-1.00000 eV E0=-1.102658 eV g=0.36755/eV g'=-0.12252/eV^2 g''=0.24504/eV^3
FD: a2=-0.60460/eV a3=0.00000/eV^2 a4=-0.40886/eV^3 exponent=2.001
FD: mu=-0.994211 eV F-E0=-6.091913 meV series=-6.086884 meV
FD: E-E0=6.196168 meV S=1.2288e-01 F-E0=-587.7803 J/mol
FD: (E+F)/2-E0=0.052128 meV
GA: a2=-0.09189/eV a3=0.00000/eV^2 a4=-0.00638/eV^3 exponent=2.000
GA: mu=-0.999163 eV F-E0=-0.919524 meV series=-0.919520 meV
GA: E-E0=0.920817 meV S=1.8403e-02 F-E0=-88.7206 J/mol
GA: (E+F)/2-E0=0.000647 meV
MP: a2=0.00000/eV a3=0.00000/eV^2 a4=0.00766/eV^3 exponent=4.002
MP: mu=-1.000005 eV F-E0=0.000777 meV series=0.000766 meV
MP: E-E0=-0.002353 meV S=-3.1297e-05 F-E0=0.0749 J/mol
MP sigma=0.3 eV: dF/dlam=0.276037 HF=0.276037 dE/dlam=0.274238
MV: a2=0.00000/eV a3=0.01444/eV^2 a4=0.01531/eV^3 exponent=3.032
MV: mu=-1.000091 eV F-E0=0.016209 meV series=0.015970 meV
MV: E-E0=-0.034470 meV S=-5.0678e-04 F-E0=1.5639 J/mol
MV sigma=0.3 eV: dF/dlam=0.279032 HF=0.279032 dE/dlam=0.265032
gap 1 eV, FD: F-E0=-1.34307 meV (0.1 eV), -0.00454 meV (0.05 eV), ratio=295.8
MP: x*=1.22474 f max=1.03546 c=0.30836 cusp ratio=1.00004 share d<0 in chain=0.9550
MP: f=1.02 x1=0.95647 x2=1.66715 s1=-0.04688 s2=-0.03992 area=0.00696
MV: x*=1.41421 f max=1.08332 c=0.48394 cusp ratio=1.00001 share d<0 in chain=0.3067
MV: f=1.02 x1=0.97833 x2=2.28953 s1=-0.10053 s2=-0.05161 area=0.04892
FD: minima among 60 random 4-level sets: 60
GA: minima among 60 random 4-level sets: 60
MP: minima among 60 random 4-level sets: 5
MV: minima among 60 random 4-level sets: 29
MP exception x=1.6,1.15: d=-0.04623,0.02669 sum=-0.01955 (minimum)
MP pair: eps-mu=-0.18,-0.15 eV f=1.01443,1.02765 d=-0.03845,-0.04460
w=1 U=0 eV: curvature=-4.8463 eV formula=-4.8432 eV dF(+-0.001)=-2.397,-2.449 ueV
w=1 U=5 eV: curvature=5.1537 eV formula=5.1568 eV dF(+-0.001)=2.603,2.551 ueV
w=0.1 U=5 eV: curvature=-0.3846 eV formula=-0.3843 eV dF(+-0.001)=-0.190,-0.195 ueV
rotation theta=0.3 rad: dF=-34.636 ueV
PASS
```
